Why do the Lyapunov exponents of a damped or thermostatted system come in pairs with a common sum?

I am modelling a row of adatoms on W(110) as a damped, driven Frenkel–Kontorova chain. From the divergence of the flow I can get the sum of all the Lyapunov exponents. The conjugate pairing rule claims much more: the largest plus the smallest, the second largest plus the second smallest, and so on, each give minus the mean friction coefficient. How is that proved, and what has to be assumed? Does it survive if I replace the constant friction by a Gaussian isokinetic thermostat, whose coefficient depends on the state? And how do the formulas that give the dissipated power and the shear viscosity from just two exponents follow?

Answer

The pairing comes from one property: the linearised flow multiplies the symplectic form by a scalar. Such a flow is called conformally symplectic. I will prove this property for uniform friction, show that it forces the pairing, and reduce the isokinetic thermostat to the same form. An energy balance then gives the power. The viscosity formula needs one more premise.

1. Premises and conventions

The system is classical and deterministic, with f coordinates q and f momenta p, collected in z = (q, p). Dot products run over all f components, p² = p·p, and ⟨…⟩ is a long-time average along a trajectory. There are two kinds of dynamics.

Uniform friction:

dq/dt = ∂H/∂p,   dp/dt = −∂H/∂q − αp.   (1)

The Hamiltonian H(q, p, t) is twice continuously differentiable and may contain a time-dependent drive. The coefficient α is a constant or a prescribed function of time, and it is the same for every momentum.

Gaussian isokinetic thermostat:

dq/dt = p/m,   dp/dt = F(q) − αp,   α = F·p/p².   (2)

Here all masses equal m, f ≥ 2 and p ≠ 0. The thermostat acts on all momenta. The force is bounded, has no explicit time dependence, and is a gradient, F = −∂Φ/∂q. The choice of α gives d(p²)/dt = 2(F·p − αp²) = 0, so the kinetic energy is fixed.

It is enough that H or Φ exist in a neighbourhood of each point, because the proof uses their derivatives. A uniform force on particles moving round a ring is therefore allowed, although it has no single-valued potential on the ring.

A small displacement δz from a trajectory obeys dδz/dt = A(t) δz, where A is the Jacobian matrix of the equations of motion. Thus δz(t) = M(t) δz(0), with

dM/dt = AM,   M(0) = 1.

Count lengths and momenta in fixed units, so that δz has a Euclidean norm. The singular values s₁ ≥ s₂ ≥ … of M are the square roots of the eigenvalues of MᵀM, and the Lyapunov exponents are

λᵢ = lim (1/t) ln sᵢ(t) as t → ∞.   (3)

I assume that A is bounded, that ⟨α⟩ exists, and that one of two cases holds. In the first, the trajectory is periodic, and any explicit time dependence of H and α shares its period, so that A(t) is periodic. In the second, any such time dependence is generated by a driving system, and the trajectory is typical of an ergodic invariant probability measure of the system together with its drive. The limits (3) then exist, by Floquet's theorem in the first case and Oseledets' theorem in the second.

2. Uniform friction is conformally symplectic

Write block matrices row by row, with f × f blocks, and define

J = [[0, 1], [−1, 0]],   Q = [[0, 0], [0, 1]].

Then Jᵀ = J⁻¹ = −J and J² = −1. Equation (1) reads dz/dt = J∇H − αQz. Since α does not depend on z, its Jacobian is

A = JH″ − αQ,

where H″ is the symmetric matrix of second derivatives of H.

Now form AᵀJ + JA. The Hamiltonian part contributes

H″JᵀJ + J²H″ = H″ − H″ = 0.

The friction part contributes −α(QJ + JQ), and

QJ + JQ = [[0, 0], [−1, 0]] + [[0, 1], [0, 0]] = J.

Hence

AᵀJ + JA = −αJ.   (4)

To see where the premises enter, take dq/dt = p/m and dp/dt = F − Γp, with an arbitrary force Jacobian D = ∂F/∂q and a constant friction matrix Γ. Then A = [[0, 1/m], [D, −Γ]], and multiplying out gives

AᵀJ + JA = [[D − Dᵀ, −Γ], [Γᵀ, 0]].   (5)

Comparing blocks shows that (4) is equivalent to two conditions. The first is D = Dᵀ, which says that the force is locally a gradient. The second is that Γ is α times the unit matrix, which says that the friction is uniform.

Next, differentiate MᵀJM and use (4):

d(MᵀJM)/dt = Mᵀ(AᵀJ + JA)M = −α MᵀJM.

Every entry obeys the same scalar linear equation, and the initial value is J. Therefore

MᵀJM = μJ,   μ(t) = exp(−∫₀ᵗ α dt′).   (6)

For any two displacements, the symplectic product δq₁·δp₂ − δp₁·δq₂ is thus multiplied by the same factor μ. This is the conformally symplectic property.

3. The property forces the pairing

The argument of this section uses (6) alone, so let M have any even size 2ν. For uniform friction ν = f.

Invert both sides of (6) and use J⁻¹ = −J. This gives M⁻¹J(Mᵀ)⁻¹ = J/μ. Multiplying by M on the left and by Mᵀ on the right, we find the companion relation

MJMᵀ = μJ.

The matrix G = MᵀM is symmetric and positive definite, and it satisfies

GJG = Mᵀ(MJMᵀ)M = μ MᵀJM = μ²J.   (7)

Let x be an eigenvector of G with eigenvalue s². Applying (7) to x gives s² G(Jx) = μ² Jx, that is,

G(Jx) = (μ²/s²) Jx.

So Jx is an eigenvector with eigenvalue μ²/s². Because J is invertible and the same argument works in the reverse direction, the two eigenvalues have equal multiplicity. The map s → μ/s therefore sends the list of singular values onto itself.

This map is decreasing, so it exchanges the largest value with the smallest, the second largest with the second smallest, and so on. Let a prime denote the partner, which is number 2ν + 1 − i in the ordered list. Then

sᵢ sᵢ′ = μ,

or, on taking logarithms and dividing by t,

(1/t) ln sᵢ + (1/t) ln sᵢ′ = −(1/t) ∫₀ᵗ α dt′.

This holds at every finite time. The limit t → ∞ is the conjugate pairing rule:

λᵢ + λᵢ′ = −⟨α⟩,   i = 1, …, ν.   (8)

The spectrum is symmetric about −⟨α⟩/2. Adding the f pairs gives −f⟨α⟩ for the sum of all exponents, which is the mean divergence of (1) that you already had. The proof used neither chaos nor a weak drive nor a large number of particles.

If H and α do not depend on time, the flow vector dz/dt is itself a solution of the linearised equation. When its length stays bounded and away from zero, it supplies an exponent 0, and (8) then requires another exponent equal to −α.

4. The isokinetic thermostat

In (2), α depends on the state. Its variation adds terms to the Jacobian, so section 2 does not apply as it stands. The remedy is to remove two directions and show that the remaining ones obey (4).

The first direction changes the kinetic energy. Since p² is conserved on every trajectory, δ(p²) is constant, and this direction has exponent 0. From now on take δ(p²) = 0.

Introduce the unit vector u = p/|p|, the constant speed w = |p|/m and the scaled force b = F/|p|. Let Π = 1 − uuᵀ be the projector perpendicular to u, and write b⊥ = Πb. Then α = b·u, and (2) becomes

dq/dt = wu,   du/dt = b − (b·u)u = b⊥.

The matrix B = ∂b/∂q is symmetric, because F is a gradient. Linearising, with u·δu = 0, gives

dδq/dt = w δu,
dδu/dt = B δq − α δu − (u·B δq + b·δu)u.   (9)

The last term is the variation of α. It points along u.

The second direction is the flow vector (wu, b⊥). It solves (9), because (2) has no explicit time dependence. Split a general displacement into a shift τ along the trajectory and a remainder:

δq = ξ + τwu,   δu = ζ + τb⊥,   τ = u·δq/w.

Both ξ and ζ are perpendicular to u. Insert this into (9). The terms proportional to τ cancel, since the flow vector is a solution, and there remains

dξ/dt + (dτ/dt)wu = wζ,
dζ/dt + (dτ/dt)b⊥ = Bξ − αζ − (u·Bξ + b·ζ)u.   (10)

Differentiating u·ξ = 0 gives u·dξ/dt = −b⊥·ξ. The component of the first equation along u is therefore

dτ/dt = b⊥·ξ/w.

Put this into the second equation and apply Π to both equations. The projection removes the variation of α and leaves

Π dξ/dt = wζ,
Π dζ/dt = −Sξ − αζ,
S = b⊥b⊥ᵀ/w − ΠBΠ.   (11)

The matrix S is symmetric, because B is.

It remains to express (11) in components. Choose orthonormal vectors eᵣ, r = 1, …, f − 1, perpendicular to u, and carry them along the trajectory by

deᵣ/dt = −(eᵣ·b⊥)u.

This rule gives d(eᵣ·u)/dt = −eᵣ·b⊥ + eᵣ·b⊥ = 0, so the vectors stay perpendicular to u. They also stay orthonormal, since each changes along u, which is perpendicular to all of them. For the same reason the components ξᵣ = eᵣ·ξ and ζᵣ = eᵣ·ζ have the derivatives eᵣ·dξ/dt and eᵣ·dζ/dt. In these components (11) is a linear system with the matrix

A⊥ = [[0, w], [−S, −α]],

whose blocks have size f − 1.

This is the form of the matrix in (5), with the symmetric block −S in place of D and with uniform friction α(t). That identity is algebraic and holds at each instant, so A⊥ obeys (4). Section 3 now applies with ν = f − 1.

The full linearised motion is block triangular: δ(p²) evolves by itself, it may feed (ξ, ζ), and these feed τ, with no feedback. Under the premises of section 1 its exponents are those of the diagonal blocks. The isokinetic spectrum thus consists of two trivial zeros and 2(f − 1) non-trivial exponents, and the non-trivial ones obey (8). Below, λmax and λmin mean the largest and smallest of the paired exponents, with these two zeros left out.

5. Dissipated power

Take particles of mass m with a single-valued potential energy U(q) and a uniform external force Fext:

dq/dt = p/m,   dp/dt = −∂U/∂q + Fext − αp.

Let α be either a constant or the isokinetic multiplier; in the second case Fext is constant in time. The internal energy E = p²/2m + U changes at the rate

dE/dt = Fext·p/m − αp²/m.

Assume a steady state, in the sense that E stays bounded. Then dE/dt averages to zero, and the mean power supplied by the drive is

W = ⟨Fext·p⟩/m = ⟨αp²⟩/m = ⟨α⟩⟨p²⟩/m.

The average factorises because one factor is constant in each case: α for constant friction, p² for the thermostat.

Define the kinetic temperature T by

νkT = ⟨p²⟩/m,

where k is Boltzmann's constant and ν, equal to f or f − 1, counts the unconstrained momentum components. With this definition T includes any kinetic energy of drift. Then W = νkT⟨α⟩, and (8) applied to the outermost pair gives

W = −νkT(λmax + λmin).   (12)

Since all ν pairs have the same sum, this is also W = −kT Σλᵢ. For N particles in three dimensions, ν = 3N with constant friction and ν = 3N − 1 with the thermostat. The two counts differ by the fraction 1/(3N), so at large N both give

W = −3NkT(λmax + λmin).   (13)

6. Shear viscosity

Consider N particles in a volume V, with number density n = N/V, central pair forces and sliding periodic (Lees–Edwards) boundaries. Impose the streaming velocity γy x̂, where γ is a constant shear rate and x̂ is the unit vector along x. Let pᵢ now be the momentum of particle i relative to the stream, and adopt the SLLOD equations

dqᵢ/dt = pᵢ/m + γyᵢ x̂,
dpᵢ/dt = Fᵢ − γ(pᵢ)y x̂ − αpᵢ.   (14)

Here (pᵢ)y is the y component of pᵢ, and α is constant or is adjusted to hold p² fixed.

Differentiate E = p²/2m + U along (14). The terms Fᵢ·pᵢ/m cancel between the kinetic and potential parts, and what remains is

dE/dt = −γV Pxy − αp²/m,
V Pxy = Σ (pᵢ)x (pᵢ)y/m + Σ yᵢⱼ (Fᵢⱼ)x.

The first sum runs over particles and the second over pairs. Fᵢⱼ is the force of j on i, and yᵢⱼ = yᵢ − yⱼ is taken between the interacting images. Pxy is the shear component of the pressure tensor, and the viscosity at this shear rate is defined by η = −⟨Pxy⟩/γ. Averaging in a steady state, with ⟨p²⟩/m = 3NkT at large N, gives

ηγ²V = 3NkT⟨α⟩.   (15)

To replace ⟨α⟩ by two exponents we need pairing for (14). Take α constant and change to the laboratory momenta gᵢ = pᵢ + mγyᵢ x̂. Then

dqᵢ/dt = gᵢ/m,   dgᵢ/dt = Fᵢ + αmγyᵢ x̂ − αgᵢ.

The extra force αmγyᵢ x̂ is not a gradient: it puts entries ±αmγ into D − Dᵀ in (5). So (4) fails when αγ ≠ 0. Section 4 does not cover (14) either, since it started from equations without the shear terms.

Pairing under shear is therefore an additional premise. Where λmax + λmin = −⟨α⟩ holds for the sheared system, (15) becomes

η = −3nkT(λmax + λmin)/γ².   (16)

7. Numerical illustration: the driven adatom chain

Model the row on W(110) as N = 4 adatoms of mass m = 63.5 amu (copper) moving along a line, with the periodic condition x(j + N) = x(j) + Na for atom number j. The substrate potential is (E₀/2)[1 − cos(2πx/a)], and neighbours are joined by springs of stiffness κ.

The assumed parameters are the period a = 0.3 nm, the barrier E₀ = 0.1 eV, the stiffness κ = 1.2 N/m and the constant friction α = 4 ps⁻¹. The results belong to this model and are not properties of the real surface. The equations of motion are

m d²xⱼ/dt² = κ(xⱼ₊₁ − 2xⱼ + xⱼ₋₁) − F₀ sin(2πxⱼ/a) + Fext(t) − mα dxⱼ/dt,

with F₀ = πE₀/a = 1.05 eV/nm. They have the form (1) with f = ν = N. Choose the drive

Fext(t) = mαv + F₀ sin Ωt,   Ω = 2πv/a,

with v = 500 m/s. Its constant part is 1.32 eV/nm, and its period is t₀ = a/v = 0.600 ps.

The sliding motion xⱼ = ja + vt is then a solution: the spring forces cancel, the oscillating part of the drive balances the substrate force, and the constant part balances the friction. With positions taken modulo a, this orbit is periodic.

Linearise about it and expand the displacements in the Fourier modes ℓ = 0, …, N − 1 of the ring. Each amplitude X obeys

d²X/dt² + α dX/dt + [ω(ℓ)² + ωs² cos Ωt]X = 0,   (17)

where ω(ℓ)² = (4κ/m) sin²(πℓ/N) and ωs² = 2πF₀/(ma). The substrate frequency is ωs = 5.77 ps⁻¹, and Ω = 10.5 ps⁻¹.

Numerical integration over one period gives, for each mode, the 2 × 2 matrix C that advances (X, dX/dt) by t₀. Its eigenvalues are

ρ = (tr C)/2 ± √[(tr C)²/4 − det C].

Each further period applies C again, so the two exponents of the mode are (ln|ρ|)/t₀. Calling the upper one λ₊ and the lower one λ₋, we obtain, in ps⁻¹:

ℓ = 1 and 3:   λ₊ = -0.51,   λ₋ = -3.49,   sum = -4.00
ℓ = 2:   λ₊ = -1.48,   λ₋ = -2.52,   sum = -4.00
ℓ = 0:   λ₊ = -2.00,   λ₋ = -2.00,   sum = -4.00

For ℓ = 0 the two eigenvalues are complex conjugates, so both exponents equal −α/2. The other pairs are split by different amounts about that same centre, and every pair sums to −α, as (8) requires. All eight exponents are negative, so the sliding orbit is linearly stable. The outermost pair belongs to ℓ = 1 and 3.

Every atom moves at speed v, so the kinetic temperature of section 5 is given by kT = mv² = 0.165 eV, all of it drift. Equation (12) with ν = N then gives the power from the two extreme exponents:

W = −NkT(λmax + λmin) = 2.63 eV/ps.

Averaging the work of the drive directly over one period gives the same value, Nv⟨Fext⟩ = Nmαv² = 2.63 eV/ps.